# Deflection of a Clamped Copper Line Across an Air Gap: a numerical check

```python
"""Deflection of a copper line that spans an air gap, clamped at both ends.

Result under test: midpoint deflection = p L^4 / (32 E h^3)
  p pressure on one face, L length, h thickness along the deflection,
  E Young modulus, nu Poisson ratio, D = E h^3/12 stiffness per width.
Also tested: effects of supports, width, axial stress, stretching, and of
an electrostatic load at fixed voltage V across an initial gap g.
That load is the parallel-plate pressure alone, for a line much wider than g.
Van der Waals attraction is left out. Across a 10 nm gap it is about 10 kPa
and lowers the pull-in voltage to about 0.96 V, so the deflection computed
at 1 V is that of the electrostatic model, not a stable position of a real
line.
The beam solver uses s = x/L and deflection in units of p L^4/D.
"""
import numpy as np
from numpy.polynomial import Legendre, Polynomial
from numpy.polynomial import legendre as leg
from scipy.constants import epsilon_0
from scipy.integrate import solve_bvp
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar

p, L, h, E, nu = 44e3, 1e-6, 20e-9, 120e9, 1 / 3
V, g = 1.0, 10e-9
D = E * h**3 / 12
delta = p * L**4 / (32 * E * h**3)


# ---- two-dimensional elasticity, no beam assumption ----
def legendre_table(x, n):
    values = leg.legvander(x, n)
    slopes = leg.legval(x, leg.legder(np.eye(n + 1))).T
    return values, slopes


def elastic_2d(ratio, points, both_ends=True, wide=False):
    """Centre-line deflection / L for p/E = 1, thickness/L = ratio."""
    nx, ny = 29, 5
    xi, wx = leg.leggauss(42)
    eta, wy = leg.leggauss(9)

    def along(x):
        x = np.asarray(x, dtype=float)
        val, der = legendre_table(x, nx)
        if both_ends:
            c, dc = 1 - x**2, -2 * x
        else:
            c, dc = 1 + x, np.ones_like(x)
        return c[:, None] * val, c[:, None] * der + dc[:, None] * val

    fx, dfx = along(xi)
    fy, dfy = legendre_table(eta, ny)
    gx = np.kron(2 * dfx, fy)
    gy = np.kron(fx, dfy * 2 / ratio)
    weight = np.kron(wx / 2, wy * ratio / 2)[:, None]
    shear = 1 / (2 * (1 + nu))
    if wide:
        lame = nu / ((1 + nu) * (1 - 2 * nu))
        c11, c12 = lame + 2 * shear, lame
    else:
        c11, c12 = 1 / (1 - nu**2), nu / (1 - nu**2)
    xx, yy = gx.T @ (weight * gx), gy.T @ (weight * gy)
    xy = gx.T @ (weight * gy)
    off = c12 * xy + shear * xy.T
    stiffness = np.block([[c11 * xx + shear * yy, off],
                          [off.T, c11 * yy + shear * xx]])
    top = legendre_table(np.array([1.0]), ny)[0][0]
    force_y = np.kron((wx / 2) @ fx, top)
    force = np.concatenate([np.zeros_like(force_y), force_y])
    coeff = np.linalg.solve(stiffness, force)[len(force_y):]
    centre = legendre_table(np.array([0.0]), ny)[0]
    return np.kron(along(points)[0], centre) @ coeff


profile = elastic_2d(h / L, [0.0, -0.5])
delta_2d = profile[0] * L * p / E
# Beam theory drops terms of relative order h/L = 0.02.
assert abs(delta_2d / delta - 1) < 0.02
assert abs(profile[1] / profile[0] - 9 / 16) < 0.01
free_end = elastic_2d(h / L, [1.0], both_ends=False)[0] * L * p / E
cantilever = p * L**4 / (8 * D)
assert abs(free_end / cantilever - 1) < 0.02
wide_2d = elastic_2d(h / L, [0.0], wide=True)[0] * L * p / E
wide_line = delta * (1 - nu**2)
assert abs(wide_2d / delta_2d / (1 - nu**2) - 1) < 0.02
thin_2d = elastic_2d(0.9 * h / L, [0.0])[0] / profile[0]
long_2d = 1.1 * elastic_2d(h / (1.1 * L), [0.0])[0] / profile[0]
assert abs(thin_2d / 0.9**-3 - 1) < 0.01
assert abs(long_2d / 1.1**4 - 1) < 0.01

# ---- beam solver by energy minimization ----
s, ws = leg.leggauss(40)
s, ws = (s + 1) / 2, ws / 2
clamp = Polynomial([0, 0, 1, -2, 1])
basis = [clamp * Legendre.basis(k, domain=[0, 1]).convert(kind=Polynomial)
         for k in range(11)]
B = np.array([b(s) for b in basis]).T
B1 = np.array([b.deriv()(s) for b in basis]).T
B2 = np.array([b.deriv(2)(s) for b in basis]).T
middle = np.array([b(0.5) for b in basis])
root_curvature = np.array([b.deriv(2)(0.0) for b in basis])
K = B2.T @ (ws[:, None] * B2)
G = B1.T @ (ws[:, None] * B1)


def beam(load, tension=0.0):
    return np.linalg.solve(K + tension * G, B.T @ (ws * load))


uniform = np.ones_like(s)
plain = beam(uniform)
scale = p * L**4 / D
assert abs(middle @ plain * scale / delta - 1) < 1e-7
root_stress = p * L**2 / (2 * h**2)
stress_num = E * h / 2 * (p * L**2 / D) * (root_curvature @ plain)
assert abs(stress_num / root_stress - 1) < 1e-6

# ---- axial stress and buckling ----
critical = np.pi**2 * E * h**2 / (3 * L**2)
critical_num = eigh(K, G, eigvals_only=True)[0] * D / (h * L**2)
assert abs(critical_num / critical - 1) < 1e-6
axial = {}
for stress in (100e6, -100e6):
    num = middle @ beam(uniform, stress * h * L**2 / D) * scale
    approx = delta / (1 + stress / critical)
    assert abs(num / approx - 1) < 0.015  # single-shape approximation
    axial[stress] = (num, approx)

# ---- tension created by the deflection itself ----
strain = 0.0
for _ in range(50):
    shape = beam(uniform, E * strain * h * L**2 / D) * scale
    strain = 0.5 * (shape @ G @ shape) / L**2
stretched = middle @ shape
strain_formula = 256 / 105 * (delta / L)**2
assert abs(strain / strain_formula - 1) < 0.02
assert abs(stretched / delta - 1) < 0.01

# ---- electrostatic pressure: force at fixed charge ----
pressure_v = epsilon_0 * V**2 / (2 * g**2)
charge = epsilon_0 * V / g


def field_energy(gap):
    return 0.5 * epsilon_0 * (charge / epsilon_0)**2 * gap


step = 1e-3 * g
force_num = (field_energy(g + step) - field_energy(g - step)) / (2 * step)
assert abs(force_num / pressure_v - 1) < 1e-9


# ---- gap closing at fixed voltage; deflection in units of g ----
def fixed_voltage(beta):
    """Iterate from the flat line; infinity means that the gap closes."""
    w, old = np.zeros_like(s), 0.0
    for _ in range(5000):
        coeff = beam(beta / (1 - w)**2)
        w, new = B @ coeff, middle @ coeff
        if new >= 1 or w.max() >= 1:
            return np.inf
        if abs(new - old) < 1e-12:
            return new
        old = new
    raise RuntimeError("iteration did not settle")


def load_for_midpoint(u):
    """Load that holds the midpoint at deflection u."""
    w = u * 16 * s**2 * (1 - s)**2
    for _ in range(200):
        coeff = beam(1 / (1 - w)**2)
        beta = u / (middle @ coeff)
        w = beta * (B @ coeff)
    return beta


beta_v = pressure_v * L**4 / (D * g)
delta_v = pressure_v * L**4 / (384 * D)
u_full = fixed_voltage(beta_v)
first_order = delta_v * (1 + 163 / 105 * delta_v / g)
u_small = 1e-3
slope = (fixed_voltage(384 * u_small) / u_small - 1) / u_small
assert abs(slope / (163 / 105) - 1) < 0.01


def ode(x, y):
    return np.vstack([y[1], y[2], y[3], beta_v / (1 - y[0])**2])


def ends(a, b):
    return np.array([a[0], a[1], b[0], b[1]])


grid = np.linspace(0, 1, 41)
guess = np.zeros((4, grid.size))
bvp = solve_bvp(ode, ends, grid, guess, tol=1e-7)
assert bvp.success and abs(bvp.sol(0.5)[0] / u_full - 1) < 1e-4

fold = minimize_scalar(lambda u: -load_for_midpoint(u),
                       bounds=(0.15, 0.6), method="bounded")
beta_max, u_pull = -fold.fun, fold.x
assert np.isfinite(fixed_voltage(0.99 * beta_max))
assert np.isinf(fixed_voltage(1.01 * beta_max))
v_pull = V * np.sqrt(beta_max / beta_v)

nm = 1e9
print(f"length L: {L*nm:.0f} nm")
print(f"thickness h: {h*nm:.0f} nm")
print(f"Young modulus E: {E/1e9:.0f} GPa")
print(f"Poisson ratio nu: {nu:.4f} (no unit)")
print(f"pressure p: {p/1e3:.1f} kPa")
print(f"stiffness per width D: {D:.3e} N m")
print(f"midpoint deflection, beam formula: {delta*nm:.3f} nm")
print(f"midpoint deflection, 2D elasticity: {delta_2d*nm:.3f} nm")
print(f"2D elasticity relative to beam: {100*(delta_2d/delta-1):.2f} %")
print(f"quarter-point/midpoint, 2D: {profile[1]/profile[0]:.4f} (no unit)")
print(f"bending stress at clamps: {root_stress/1e6:.1f} MPa")
print(f"one end free, beam formula: {cantilever*nm:.1f} nm")
print(f"one end free, 2D elasticity: {free_end*nm:.1f} nm")
print(f"wide line, beam formula: {wide_line*nm:.3f} nm")
print(f"wide line, 2D elasticity: {wide_2d*nm:.3f} nm")
print(f"factor for 10 % less thickness: {0.9**-3:.3f} (no unit)")
print(f"same factor, 2D elasticity: {thin_2d:.3f} (no unit)")
print(f"factor for 10 % more length: {1.1**4:.3f} (no unit)")
print(f"same factor, 2D elasticity: {long_2d:.3f} (no unit)")
print(f"buckling stress: {critical/1e6:.1f} MPa")
for stress, (num, approx) in axial.items():
    print(f"axial stress {stress/1e6:+.0f} MPa, solver: {num*nm:.3f} nm")
    print(f"axial stress {stress/1e6:+.0f} MPa, formula: {approx*nm:.3f} nm")
print(f"stretching strain, formula: {strain_formula:.3e} (no unit)")
print(f"stretching stress: {E*strain_formula/1e6:.3f} MPa")
print(f"deflection with stretching: {stretched*nm:.3f} nm")
print(f"voltage V: {V:.1f} V")
print(f"initial gap g: {g*nm:.0f} nm")
print(f"electrostatic pressure, initial gap: {pressure_v/1e3:.2f} kPa")
print(f"deflection at that fixed pressure: {delta_v*nm:.3f} nm")
print(f"gap-closing coefficient 163/105: {163/105:.4f} (no unit)")
print(f"gap-closing coefficient, solver: {slope:.4f} (no unit)")
print(f"fixed voltage, first order: {first_order*nm:.3f} nm")
print(f"fixed voltage, electrostatics only: {u_full*g*nm:.3f} nm")
print(f"electrostatics only/fixed pressure: {u_full*g/delta_v:.3f} (no unit)")
print(f"pull-in voltage, electrostatics only: {v_pull:.3f} V")
print(f"midpoint at pull-in, electrostatics only: {u_pull*g*nm:.2f} nm")
print("no test failed")
```

It prints:

```
length L: 1000 nm
thickness h: 20 nm
Young modulus E: 120 GPa
Poisson ratio nu: 0.3333 (no unit)
pressure p: 44.0 kPa
stiffness per width D: 8.000e-14 N m
midpoint deflection, beam formula: 1.432 nm
midpoint deflection, 2D elasticity: 1.438 nm
2D elasticity relative to beam: 0.37 %
quarter-point/midpoint, 2D: 0.5632 (no unit)
bending stress at clamps: 55.0 MPa
one end free, beam formula: 68.7 nm
one end free, 2D elasticity: 68.7 nm
wide line, beam formula: 1.273 nm
wide line, 2D elasticity: 1.277 nm
factor for 10 % less thickness: 1.372 (no unit)
same factor, 2D elasticity: 1.371 (no unit)
factor for 10 % more length: 1.464 (no unit)
same factor, 2D elasticity: 1.463 (no unit)
buckling stress: 157.9 MPa
axial stress +100 MPa, solver: 0.884 nm
axial stress +100 MPa, formula: 0.877 nm
axial stress -100 MPa, solver: 3.871 nm
axial stress -100 MPa, formula: 3.905 nm
stretching strain, formula: 5.002e-06 (no unit)
stretching stress: 0.600 MPa
deflection with stretching: 1.427 nm
voltage V: 1.0 V
initial gap g: 10 nm
electrostatic pressure, initial gap: 44.27 kPa
deflection at that fixed pressure: 1.441 nm
gap-closing coefficient 163/105: 1.5524 (no unit)
gap-closing coefficient, solver: 1.5568 (no unit)
fixed voltage, first order: 1.764 nm
fixed voltage, electrostatics only: 2.057 nm
electrostatics only/fixed pressure: 1.427 (no unit)
pull-in voltage, electrostatics only: 1.125 V
midpoint at pull-in, electrostatics only: 3.97 nm
no test failed
```
